## Two decay times, two answers

**Lecturer:** A cassette pod of volume $V_1$ = 30000 cm³ vents through a filter of conductance $C$ into a load lock of volume $V_2$ = 10000 cm³, pumped at speed $S$. Find $C$ and $S$ from these data, made for the exercise:

| Reading | Value | Largest rounding error |
|---|---:|---:|
| slow decay time $\tau_s$ | 18.2 s | 0.05 s |
| fast decay time $\tau_f$ | 0.83 s | 0.005 s |
| late pressure ratio $r=p_2/p_1$ | 0.17 | 0.005 |

"Late" means that the fast exponential has died out. Take the volumes as exact, the gas as ideal and isothermal, $C$ and $S$ as constant, the filter flow as molecular, and leaks and outgassing as zero.

**Student:** Two decay times, two unknowns. Why do I need the ratio?

**Lecturer:** Write the balances first.

**Student:** Fine:

$$V_1\dot p_1=-C(p_1-p_2),\qquad V_2\dot p_2=C(p_1-p_2)-Sp_2.$$

Inserting $e^{-xt}$ gives

$$V_1V_2x^2-[CV_2+(C+S)V_1]x+CS=0.$$

**Lecturer:** The roots are $1/\tau_s$ and $1/\tau_f$. Set $a=V_1/C$, $b=(V_1+V_2)/S$ and $k=1+V_1/V_2$. The sum and product of the roots give

$$\tau_s+\tau_f=a+b,\qquad k\tau_s\tau_f=ab.$$

Since $\tau_f>0$, the sum $a+b$ bounds $\tau_s$ from above.

**Student:** So $a$ and $b$ solve $z^2-(\tau_s+\tau_f)z+k\tau_s\tau_f=0$. I get 15.0 s and 4.03 s. Done.

**Lecturer:** Which is $a$?

**Student:** The equations don't change if I swap them. Both choices give positive $C$ and $S$, and the same decay times.

**Lecturer:** Hence the ratio. In the slow mode $\dot p_1=-p_1/\tau_s$, so the pod's balance gives

$$a=\tau_s(1-r).$$

With the rounding errors, $a$ lies between 14.97 s and 15.24 s.

**Student:** That picks $a$ = 15.00 s and $b$ = 4.03 s. But then why not take $a$ from the ratio and forget the quadratic?

**Lecturer:** Compare the errors. Differentiate the sum and product, then eliminate $\delta b$:

$$\delta a=\frac{(a-k\tau_f)\,\delta\tau_s+(a-k\tau_s)\,\delta\tau_f}{a-b}.$$

Swapping $a$ and $b$ gives $\delta b$. Adding the magnitudes of the two terms bounds the error to first order: 0.080 s for $a$ and 0.035 s for $b$. The ratio's interval for $a$ has a half-width of 0.13 s, which is larger.

**Student:** The rounding error of $\tau_s$ is the larger one, so surely it dominates both bounds.

**Lecturer:** Not for $b$. There $\tau_s$ contributes 0.0032 s and $\tau_f$ contributes 0.031 s. The coefficients decide, and the denominator $a-b$ magnifies errors as the two solutions approach each other.

**Student:** And for the parameters themselves?

**Lecturer:** With exact volumes, $C=V_1/a$ and $S=(V_1+V_2)/b$ give

$$\frac{\delta C}{C}=-\frac{\delta a}{a},\qquad \frac{\delta S}{S}=-\frac{\delta b}{b}.$$

**Student:** Then:

- $C$ = 2000 cm³/s, within 0.53 %
- $S$ = 9930 cm³/s, within 0.86 %

Putting these back into the rate equation returns both decay times.